\section*{One dimensionless parameter}

Hooke's atom consists of two nonrelativistic electrons of mass $m$ in the three-dimensional trap $v(r)=m\omega^2r^2/2$, with repulsion $\kappa/r_{12}$, where $\kappa=e^2/4\pi\varepsilon_0$. We study its singlet ground state, of energy $E_0$. Measuring lengths in $\ell=\sqrt{\hbar/m\omega}$ and energies in $\hbar\omega$ leaves one parameter, the strength of the repulsion:
\begin{equation}
\lambda=\frac{\kappa}{\ell\,\hbar\omega}=\left(\frac{m\kappa^2}{\hbar^3\omega}\right)^{1/2}.
\end{equation}
Weak confinement, large mass, strong repulsion and small $\hbar$ are therefore the same limit, $\lambda\to\infty$.

\textbf{Predict.} How does an energy that contains no $\hbar$ scale with $\omega$?

The product $\hbar\omega\lambda^p$ is free of $\hbar$ for $p=2/3$, so a classical energy scales as $(m\kappa^2\omega^2)^{1/3}$. From here on we use Hartree atomic units, $\hbar=m=\kappa=1$, in which $\lambda=\omega^{-1/2}$.

\section*{Two lower bounds}

For $N$ confined electrons with total repulsion $V_{ee}$, let $E_{\mathrm{cl}}$ be the minimum of the potential energy $W=V_{ee}+\sum_i v(\mathbf r_i)$. The functional of strictly correlated electrons (SCE), $V_{\mathrm{SCE}}[n]$, is the least average of $V_{ee}$ over symmetric probability distributions $P$ of the $N$ positions with density $n$. Let $T_s[n]$ be the least kinetic energy of antisymmetric states with density $n$. The Kohn--Sham SCE energy is
\begin{equation}
E_{\mathrm{KS}}=\inf_n\left\{T_s[n]+V_{\mathrm{SCE}}[n]+\int vn\,d^3r\right\}.
\end{equation}

\textbf{Predict.} What remains if $T_s$ is dropped?

A search over all $n$, and over all $P$ belonging to each $n$, is a search over all $P$. An average of $W$ cannot lie below its minimum, and approaches it as $P$ concentrates there. Hence
\begin{equation}
\inf_n\left\{V_{\mathrm{SCE}}[n]+\int vn\,d^3r\right\}=\inf_P\langle W\rangle_P=E_{\mathrm{cl}}.
\end{equation}
Since $T_s\ge0$, we have $E_{\mathrm{KS}}\ge E_{\mathrm{cl}}$. The ground state, with density $n_0$, is a candidate in both constrained searches: its kinetic energy is at least $T_s[n_0]$ and its repulsion at least $V_{\mathrm{SCE}}[n_0]$. Thus
\begin{equation}
E_{\mathrm{cl}}\le E_{\mathrm{KS}}\le E_0. \label{eq:chain}
\end{equation}

\section*{Weak confinement: the ground state}

Return to two electrons, with centre of mass $\mathbf R$ and separation $\rho=r_{12}$. Then $W=\omega^2R^2+U(\rho)$, where $U=\omega^2\rho^2/4+1/\rho$. The minimum has $R=0$ and $\rho=d$, with $\omega^2d/2=1/d^2$:
\begin{equation}
d=\left(\frac{2}{\omega^2}\right)^{1/3},\qquad E_{\mathrm{cl}}=\frac{3}{2d}=3b^2\omega,\qquad b=\frac{a}{\ell}=(16\omega)^{-1/6}.
\end{equation}
The electrons sit opposite each other on a sphere of radius $a=d/2$, and $b$ is this radius in oscillator lengths.

\textbf{Predict.} Which frequencies enter the first quantum correction?

The centre of mass has three modes of frequency $\omega$ and contributes $3\omega/2$. The relative $s$ wave has mass $1/2$ and radial Hamiltonian $-\partial_\rho^2+U$. With $x=\rho-d$,
\begin{equation}
U=\frac{3}{2d}+\frac{3x^2}{2d^3}-\frac{x^3}{d^4}+\frac{x^4}{d^5}-\cdots.
\end{equation}
The quadratic term gives the frequency $\Omega=\sqrt3\,\omega$ and the variance $\sigma^2=1/\Omega$. Since $\sigma/d\propto1/b$, this is an expansion for $b\gg1$.

In first order the quartic term adds $3\sigma^4/d^5=1/(2d^2)$. The matrix elements $\langle1|x^3|0\rangle=3\sigma^3$ and $\langle3|x^3|0\rangle=\sqrt6\,\sigma^3$ give the second-order shift $-11\sigma^6/(\Omega d^8)=-11/(36d^2)$. Using $1/d^2=\omega/(4b^2)$,
\begin{equation}
\frac{E_0}{\omega}=3b^2+\frac{3+\sqrt3}{2}+\frac{7}{144\,b^2}+O(b^{-4}). \label{eq:weak}
\end{equation}
Successive terms of $E_0$ scale as $\omega^{2/3}$, $\omega$ and $\omega^{4/3}$. Thus $E_0/E_{\mathrm{cl}}\to1$, and \eqref{eq:chain} forces $E_{\mathrm{KS}}/E_0\to1$ as $\omega\to0$.

\section*{Weak confinement: Kohn--Sham SCE}

\textbf{Predict.} Does $E_{\mathrm{KS}}$ also reproduce the zero-point term of \eqref{eq:weak}?

For two electrons $T_s$ is the kinetic energy of the doubly occupied orbital $\phi=\sqrt{n/2}$. Both $T_s$ and $V_{\mathrm{SCE}}$ are then convex in $n$, so we may take $\phi$ spherical. For any length $D>0$, the triangle inequality and the tangent to $1/z$ at $z=D$ give
\begin{equation}
\frac1{r_{12}}\ge\frac1{r_1+r_2}\ge\frac2D-\frac{r_1+r_2}{D^2}.
\end{equation}
The right side is a sum of one-electron terms, so
\begin{equation}
E_{\mathrm{KS}}\ge\frac2D+2\min_\phi\left\langle-\frac12\nabla^2+\frac12\omega^2r^2-\frac{r}{D^2}\right\rangle_\phi. \label{eq:tangent}
\end{equation}
For $D=d$ the potential in this average is $\omega^2(r-a)^2/2-1/(4d)$. Put $y=\sqrt\omega\,(r-a)$ and $h=(-\partial_y^2+y^2)/2$, and extend $r\phi$ by zero to negative $r$. The energy of any orbital is then at least $E_{\mathrm{cl}}+2\omega\langle h\rangle$, and $\langle h\rangle\ge1/2$.

For an upper bound choose $r\phi\propto\chi(y)=e^{-y^2/2}-e^{-b^2/2}$ for $|y|\le b$, and zero elsewhere. This radial distribution is symmetric about $a$. The electrons can therefore be placed in opposite directions with $r_2=d-r_1$, which turns both inequalities for $1/r_{12}$ into equalities. The trial energy is $E_{\mathrm{cl}}+2\omega\langle h\rangle$. From $(h-\tfrac12)\chi=\tfrac12e^{-b^2/2}(1-y^2)$ we obtain $\int_{-b}^b\chi(h-\tfrac12)\chi\,dy=b^3e^{-b^2}/3$, and hence
\begin{equation}
E_{\mathrm{cl}}+\omega\le E_{\mathrm{KS}}\le E_{\mathrm{cl}}+(1+\delta)\,\omega,\qquad
\delta=\frac{2b^3e^{-b^2}}{3\int_{-b}^b\chi^2dy}. \label{eq:bracket}
\end{equation}
These bounds hold for every $\omega>0$. As $b\to\infty$ the integral tends to $\sqrt\pi$, so $\delta$ vanishes faster than any power of $\omega$.

The answer is therefore no. Kohn--Sham SCE has the zero-point energy $\omega$ of two radial oscillators, in place of $(3+\sqrt3)\omega/2$, and it has no $\omega^{4/3}$ term. To leading order its relative error is
\begin{equation}
\frac{E_0-E_{\mathrm{KS}}}{E_0}\simeq\frac{1+\sqrt3}{6}\,(16\omega)^{1/3}. \label{eq:error}
\end{equation}

\section*{Strong confinement}

\textbf{Predict.} For $\lambda\ll1$, is the first correction to the energy reproduced?

At $\lambda=0$ the energy is $3\omega$, and the scaled radius $s=\sqrt\omega\,r$ has the distribution $g(s)=4s^2e^{-s^2}/\sqrt\pi$, with $\langle s\rangle=\langle1/s\rangle=2/\sqrt\pi$. The scaled separation is distributed as $\sqrt2\,s$, so first-order perturbation theory gives
\begin{equation}
\frac{E_0}{\omega}=3+\sqrt{\frac2\pi}\,\lambda+O(\lambda^2). \label{eq:strong}
\end{equation}
In \eqref{eq:tangent} choose $D=2\langle r\rangle=4/\sqrt{\pi\omega}$ and treat $-r/D^2$ to first order; the bound becomes $3\omega+1/D$. For an upper bound keep the unperturbed density and place the electrons in opposite directions with independent radii:
\begin{equation}
3+\frac{\sqrt\pi}{4}\lambda+O(\lambda^2)\le\frac{E_{\mathrm{KS}}}{\omega}\le3+c\lambda,\qquad
c=\int_0^\infty\!\!\int_0^\infty\frac{g(s)g(s')}{s+s'}\,ds\,ds'.
\end{equation}
The coefficients $\sqrt\pi/4=0.443$ and $c=0.491$ both lie below $\sqrt{2/\pi}=0.798$. The first correction is underestimated: the absolute error grows as $\omega^{1/2}$, while the relative error falls as $\omega^{-1/2}$.

\section*{The density}

\textbf{Predict.} What becomes of the central Gaussian peak as $\omega\to0$?

By \eqref{eq:bracket}, the minimising orbital has $\langle h\rangle\le(1+\delta)/2$. The levels of $h$ are spaced by one, so the weight outside its Gaussian ground state is at most $\delta/2$. The density becomes a shell of radius $a$ and radial standard deviation $(2\omega)^{-1/2}$, whose ratio of width to radius shrinks as $\omega^{1/6}$.

For a model wire, put the two electrons on a line with repulsion $(x_{12}^2+t^2)^{-1/2}$ and fixed $t>0$. As $\omega\to\infty$ the level spacing outgrows this bounded repulsion, and the density tends to one Gaussian peak. For $d>t$ the minima of $W$ lie at $x_1=-x_2=\pm\tfrac12\sqrt{d^2-t^2}$. As $\omega\to0$, packets of width $\ell$ at these points cost $O(\omega)$ above $E_{\mathrm{cl}}\sim\omega^{2/3}$. By \eqref{eq:chain}, the Kohn--Sham SCE density then concentrates at the two points on the scale $d$. For $N=2$, the $N/2$ peaks have become $N$ peaks.

\section*{Crossovers and numbers}

Three criteria locate the crossover. The classical radius equals the oscillator length, $b=1$, at $\omega=1/16$. The first two terms of \eqref{eq:strong} are equal at $\omega=2/(9\pi)=0.0707$, and the first two of \eqref{eq:weak} at $\omega=0.127$.

\textbf{Predict.} The value $\omega=0.001$ lies below all three. Is $E_{\mathrm{KS}}$ within one percent of $E_0$?

Here $\lambda=31.6$ and $d=126.0$ bohr, but $b=(\lambda/4)^{1/3}=1.99$, which gives $\delta=0.084$. The energies follow; the last row comes from diagonalising the radial relative Hamiltonian on a grid and adding $3\omega/2$.

\begin{center}
\begin{tabular}{lr}
Quantity & Energy (millihartree) \\
\hline
$E_{\mathrm{cl}}$ & 11.906 \\
$E_{\mathrm{KS}}$, lower bound in \eqref{eq:bracket} & 12.906 \\
$E_{\mathrm{KS}}$, upper bound in \eqref{eq:bracket} & 12.990 \\
$E_0$, two terms of \eqref{eq:weak} & 14.272 \\
$E_0$, three terms of \eqref{eq:weak} & 14.284 \\
$E_0$, numerical & 14.284
\end{tabular}
\end{center}

The classical energy lies 16.7\% below $E_0$. The Kohn--Sham SCE energy lies between 9.1\% and 9.7\% below it, compared with the leading estimate of 11.5\% from \eqref{eq:error}. Because of the cube root in that estimate, reducing the error tenfold takes a trap frequency $10^3$ times smaller, and the estimate reaches one percent at $\omega=6.6 \times 10^{-7}$.